# Why Commutators Give Hydrogen No Finite S(3): verification in Python

```python
"""Oscillator-strength moments of the nonrelativistic hydrogen ground state.

Result under test: S(k) = sum f*omega**k (discrete + continuum) is finite
only for k < 5/2, since df/domega falls as C*omega**(-7/2).
S(3) is +infinity, and formal commutator expressions for it disagree.
Hartree atomic units. omega: excitation energy; q: photoelectron momentum;
g_j: radial factor in (H-E)^j z psi = g_j(r) cos(theta) psi, for r > 0;
M(i,j) = 2<(H-E)^i z psi | (H-E)^j z psi>, formally S(i+j-1);
a: inner radius cutoff; b: softening length of -1/sqrt(r^2+b^2).
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import fine_structure, physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import eval_genlaguerre

# Formal vectors generated by the radial p-wave Hamiltonian.
r = sp.symbols("r", positive=True)


def apply_h_minus_e(g):
    u = g * sp.exp(-r)
    result = (-(sp.diff(u, r, 2) + 2*sp.diff(u, r)/r - 2*u/r**2)/2
              - u/r + u/2)
    return sp.expand(sp.simplify(result * sp.exp(r)))


g = [r]
for _ in range(4):
    g.append(apply_h_minus_e(g[-1]))
assert sp.simplify(g[1] + sp.diff(sp.exp(-r), r)*sp.exp(r)) == 0
assert sp.simplify(g[2] - sp.diff(-1/r, r)) == 0
assert sp.simplify(g[3] + 2/r**3) == 0
assert sp.simplify(g[4] - 4/r**5 - 6/r**4) == 0


def formal_integrand(i, j):
    return sp.expand(sp.Rational(8, 3)*r**2*g[i]*g[j])*sp.exp(-2*r)


def formal_moment(i, j):
    return float(sp.integrate(formal_integrand(i, j), (r, 0, sp.oo)))


def surface_term(i, j):
    ui, uj = r*g[i]*sp.exp(-r), r*g[j]*sp.exp(-r)
    return sp.simplify(sp.Rational(4, 3)
                       * (ui*sp.diff(uj, r) - uj*sp.diff(ui, r)))


ground = {-1: formal_moment(0, 0), 0: formal_moment(0, 1),
          1: formal_moment(1, 1), 2: formal_moment(1, 2)}
naive_s2 = formal_moment(0, 3)
surface_s2 = float(sp.limit(surface_term(0, 2), r, 0))
assert abs(naive_s2 - ground[2] - surface_s2) < 1e-12
contact_s2 = 4*np.pi/3 * (1/np.sqrt(np.pi))**2
assert abs(contact_s2 - ground[2]) < 1e-12


# Exact dipole spectrum.
def density(omega):
    q = np.sqrt(max(2*omega - 1, 1e-14))
    return (16/(3*omega**4)*np.exp(-4*np.arctan(q)/q)
            / (-np.expm1(-2*np.pi/q)))


def line_strength(n):
    n = np.asarray(n, dtype=float)
    return np.exp(8*np.log(2) - np.log(3) + 5*np.log(n)
                  + (2*n-4)*np.log(n-1) - (2*n+4)*np.log(n+1))


# Length-form quadratures from the wave functions themselves.
x, w = np.polynomial.legendre.leggauss(240)
radius, weight = 22.5*(x+1), 22.5*w
for q in (0.5, 1.0, 4.0):
    wave = np.array([float(mp.re(mp.coulombf(1, -1/q, q*s)))
                     for s in radius])
    dipole = np.sum(weight*np.sqrt(2/(np.pi*q))*wave
                    * 2*radius**2*np.exp(-radius))
    omega = (1+q*q)/2
    direct = 2*omega*dipole**2/3
    assert abs(direct/density(omega)-1) < 1e-6
x, w = np.polynomial.legendre.leggauss(400)
radius, weight = 100*(x+1), 100*w
for n in (2, 3, 5):
    wave = (radius**2*np.exp(-radius/n)
            * eval_genlaguerre(n-2, 3, 2*radius/n))
    wave /= np.sqrt(np.sum(weight*wave**2))
    dipole = np.sum(weight*wave*2*radius**2*np.exp(-radius))
    direct = 2*(0.5-0.5/n**2)*dipole**2/3
    assert abs(direct/line_strength(n)-1) < 1e-8

levels = np.arange(2, 4001)
strengths = line_strength(levels)
line_energies = 0.5 - 0.5/levels.astype(float)**2


def discrete_part(k):
    # The remaining Rydberg lines follow an inverse-cube law.
    tail = 256/3*np.exp(-4)*0.5**k/(2*(levels[-1]+0.5)**2)
    return np.sum(strengths*line_energies**k) + tail


def full_continuum(k):
    def integrand(t):
        q = t/(1-t)
        omega = (1+q*q)/2
        return q*density(omega)*omega**k/(1-t)**2
    return quad(integrand, 0, 1, epsabs=1e-11, epsrel=1e-10,
                limit=300)[0]


def truncated(k, cutoff):
    edges = np.linspace(np.log(0.5), np.log(cutoff), 13)
    total = discrete_part(k)
    for lo, hi in zip(edges[:-1], edges[1:]):
        total += quad(lambda t: density(np.exp(t))*np.exp((k+1)*t),
                      lo, hi, epsabs=0, epsrel=1e-10, limit=200)[0]
    return total


parts = {k: (discrete_part(k), full_continuum(k)) for k in ground}
for k in ground:
    assert abs(sum(parts[k])-ground[k]) < 2e-7

# High-energy tail and convergence threshold.
C = 8*np.sqrt(2)/(3*np.pi)


def tail_ratio(omega):
    return density(omega)*omega**3.5/C


def local_exponent(omega):
    step = 1e-4
    return (np.log(density(omega*np.exp(step)))
            - np.log(density(omega*np.exp(-step))))/(2*step)


assert abs((1-tail_ratio(1e8))*np.sqrt(2e8)/np.pi - 1) < 1e-3
assert abs(local_exponent(1e8)+3.5) < 2e-4
log_growth = ((truncated(2.5, 1e10)-truncated(2.5, 1e8))/np.log(100))
assert abs(log_growth-C) < 5e-4
below = [truncated(2.25, e)+4*C*e**(-0.25) for e in (1e8, 1e10)]
assert abs(below[1]-below[0]) < 2e-5
remainder = [truncated(3, e)-2*C*np.sqrt(e) for e in (1e8, 1e10)]
s3_log = (remainder[1]-remainder[0])/np.log(100)
assert abs(s3_log+8/3) < 1e-3
s3_constant = remainder[1]+8/3*np.log(1e10)


# Formal S(3) arrangements outside a small sphere.
def cut_moment(i, j, inner):
    func = sp.lambdify(r, formal_integrand(i, j)*r, "numpy")
    return quad(lambda t: func(np.exp(t)), np.log(inner), np.log(40),
                epsabs=0, epsrel=1e-10, limit=400)[0]


pairs = ((2, 2), (1, 3), (0, 4))
cuts = {a: [cut_moment(i, j, a) for i, j in pairs]
        for a in (0.1, 0.01, 0.001, 0.0001)}
for a, values in cuts.items():
    gap13 = float(surface_term(1, 2).subs(r, a))
    gap04 = float(surface_term(0, 3).subs(r, a))
    assert abs(values[1]-values[0]-gap13) < 1e-7*max(1, abs(gap13))
    assert abs(values[2]-values[1]-gap04) < 1e-7*max(1, abs(gap04))
log_coefficients = []
for index, power in enumerate((1, 0, 4)):
    rest = [cuts[a][index]-8*power/(3*a) for a in (0.001, 0.0001)]
    log_coefficients.append((rest[0]-rest[1])/np.log(10))
assert np.allclose(log_coefficients, 16/3, atol=0.03, rtol=0)


# With a smooth potential the same commutator formula must work.
def softened_s3(b, box, count):
    step = box/(count+1)
    grid = step*np.arange(1, count+1)
    potential = -1/np.sqrt(grid**2+b*b)
    diagonal = 1/step**2+potential
    off = np.full(count-1, -0.5/step**2)
    e0, u0 = eigh_tridiagonal(diagonal, off, select="i",
                              select_range=(0, 0))
    ep, up = eigh_tridiagonal(diagonal+1/grid**2, off)
    dipoles = up.T @ (grid*u0[:, 0])
    spectral = 2/3*np.sum((ep-e0[0])**4*dipoles**2)
    force = grid/(grid**2+b*b)**1.5
    commutator = 2/3*np.sum(u0[:, 0]**2*force**2)
    # A slope left at the outer wall is amplified by the high moment.
    wall_slope = u0[-1, 0]/np.sqrt(step)/step
    wall_error = 2/3*step*(wall_slope/(2*step**2))**2
    assert wall_error < 1e-3*commutator, (b, wall_error, commutator)
    return spectral, commutator


softened = {}
for b, box in ((2.0, 40.0), (1.0, 28.0), (0.5, 20.0)):
    coarse, middle, fine = [softened_s3(b, box, count)
                            for count in (399, 799, 1599)]
    # Remove the linear and quadratic errors in the grid spacing.
    spectral = (8*fine[0]-6*middle[0]+coarse[0])/3
    softened[b] = spectral, fine[1]
    assert abs(spectral/fine[1]-1) < 0.01, (b, spectral, fine[1])
assert softened[2.0][1] < softened[1.0][1] < softened[0.5][1]

hartree_ev = physical_constants["Hartree energy in eV"][0]
print("Hydrogen 1s; S(k) in hartree^k")
for k in ground:
    d, c = parts[k]
    print(f"S({k}): discrete {d:.6f}, continuum {c:.6f}, "
          f"sum {d+c:.6f}, ground-state integral {ground[k]:.6f}")
print(f"S(2) from density at nucleus: {contact_s2:.6f} hartree^2")
print(f"S(2), pointwise pair (0,3): {naive_s2:.6f} hartree^2")
print(f"S(2), surface term: {surface_s2:.6f} hartree^2")
print(f"f(1s-2p): {float(line_strength(2)):.6f} (dimensionless)")
print(f"df/domega at threshold: {density(0.5):.6f} hartree^-1")
print(f"tail coefficient C: {C:.6f} hartree^(5/2)")
for energy in (10, 100, 1000, 10000):
    print(f"omega {energy} hartree: density/tail {tail_ratio(energy):.5f}, "
          f"local exponent {local_exponent(energy):.5f}")
print(f"S(9/4), tail added: {below[1]:.5f} hartree^(9/4)")
print(f"S(5/2) growth per unit ln(cutoff): {log_growth:.5f} hartree^(5/2)")
for energy in (10, 100, 1000, 10000):
    print(f"cutoff {energy} hartree: S(2) {truncated(2, energy):.5f} "
          f"hartree^2, S(3) {truncated(3, energy):.4f} hartree^3")
print(f"discrete part of S(3): {discrete_part(3):.6f} hartree^3")
print(f"S(3) coefficient of ln(cutoff): {s3_log:.5f} hartree^3")
print(f"S(3) constant in cutoff law: {s3_constant:.3f} hartree^3")
for a in (0.1, 0.01, 0.001):
    v = cuts[a]
    print(f"a {a:g} bohr, formal S(3) in hartree^3: "
          f"(2,2) {v[0]:.4f}, (1,3) {v[1]:.4f}, (0,4) {v[2]:.4f}")
print("S(3) coefficients of ln(a), hartree^3, pairs (2,2),(1,3),(0,4): "
      + ", ".join(f"{v:.3f}" for v in log_coefficients))
for b, (spectral, commutator) in softened.items():
    print(f"b {b:g} bohr: S(3) spectral {spectral:.4f}, "
          f"commutator {commutator:.4f} hartree^3")
print(f"electron rest energy: {1/fine_structure**2:.1f} hartree")
print(f"1 hartree: {hartree_ev:.6f} eV")
print("all assertions hold")
```

It prints:

```
Hydrogen 1s; S(k) in hartree^k
S(-1): discrete 1.433176, continuum 0.566824, sum 2.000000, ground-state integral 2.000000
S(0): discrete 0.565004, continuum 0.434996, sum 1.000000, ground-state integral 1.000000
S(1): discrete 0.224678, continuum 0.441989, sum 0.666667, ground-state integral 0.666667
S(2): discrete 0.090210, continuum 1.243123, sum 1.333333, ground-state integral 1.333333
S(2) from density at nucleus: 1.333333 hartree^2
S(2), pointwise pair (0,3): -2.666667 hartree^2
S(2), surface term: -4.000000 hartree^2
f(1s-2p): 0.416197 (dimensionless)
df/domega at threshold: 1.562935 hartree^-1
tail coefficient C: 1.200422 hartree^(5/2)
omega 10 hartree: density/tail 0.53550, local exponent -3.22041
omega 100 hartree: density/tail 0.80784, local exponent -3.39743
omega 1000 hartree: density/tail 0.93301, local exponent -3.46578
omega 10000 hartree: density/tail 0.97812, local exponent -3.48898
S(9/4), tail added: 3.13840 hartree^(9/4)
S(5/2) growth per unit ln(cutoff): 1.20032 hartree^(5/2)
cutoff 10 hartree: S(2) 0.77533 hartree^2, S(3) 2.1803 hartree^3
cutoff 100 hartree: S(2) 1.11744 hartree^2, S(3) 13.8408 hartree^3
cutoff 1000 hartree: S(2) 1.26000 hartree^2, S(3) 60.1266 hartree^3
cutoff 10000 hartree: S(2) 1.30959 hartree^2, S(3) 218.3210 hartree^3
discrete part of S(3): 0.036605 hartree^3
S(3) coefficient of ln(cutoff): -2.66651 hartree^3
S(3) constant in cutoff law: 2.878 hartree^3
a 0.1 bohr, formal S(3) in hartree^3: (2,2) 15.3120, (1,3) -6.5208, (0,4) 80.8105
a 0.01 bohr, formal S(3) in hartree^3: (2,2) 243.4945, (1,3) -17.8918, (0,4) 1027.6535
a 0.001 bohr, formal S(3) in hartree^3: (2,2) 2631.2619, (1,3) -30.0768, (0,4) 10615.2779
S(3) coefficients of ln(a), hartree^3, pairs (2,2),(1,3),(0,4): 5.331, 5.329, 5.337
b 2 bohr: S(3) spectral 0.0028, commutator 0.0028 hartree^3
b 1 bohr: S(3) spectral 0.0257, commutator 0.0257 hartree^3
b 0.5 bohr: S(3) spectral 0.1851, commutator 0.1851 hartree^3
electron rest energy: 18778.9 hartree
1 hartree: 27.211386 eV
all assertions hold
```
